# Why relaxing the cell cannot raise the lowest switching barrier

Allowing the cell to relax at zero stress cannot raise the lowest switching barrier, because it adds possible paths and removes none. A path on which the cell never changes shape is still allowed when the cell is free. If both calculations start from the same relaxed state and describe the same transition,

$$B_{\rm free}\le B_{\rm fixed}.$$

The condition about the start is essential. If the fixed cell is a strained one, releasing it also lowers the initial energy, and the barrier may then rise. A model with two switching routes shows the inequality at work, the size of the effect and the way it fails.

## The argument

Take one periodic supercell of a ferroelectric. Let $u$ stand for the positions of its atoms, measured as fractions of the cell vectors, and let $\eta$ stand for the strain of the cell. The relaxed initial cell has $\eta=0$. The energy $E(u,\eta)$ is that of the electrons in their ground state with the nuclei at rest. The initial state $(u_0,0)$ is a minimum with respect to both atoms and cell.

Switching carries the system along a continuous path from the initial state to the state of reversed polarization. Each path has a highest energy. The barrier is the smallest value that this highest energy can take, measured from the start:

$$B=\min_{\rm paths}\;\Big[\max_{\rm on\ path}E\Big]-E(u_0,0).$$

If no single path attains the smallest value, "min" means the greatest lower bound, and the argument is unchanged. At zero stress the surroundings do no work when the cell deforms, so no further term is added to $E$.

A fixed-cell calculation admits the paths $(u(s),0)$, where $s$ runs along the path. A free-cell calculation admits all paths $(u(s),\eta(s))$. This larger set contains every path of the first kind, with the same energy at each point. The smallest value found in a larger set cannot exceed the smallest value found in a part of it. The subtracted energy $E(u_0,0)$ is the same in both cases, and the inequality follows.

The two sets of paths must also share their end point. They do when the reversed state is the inverted image of the initial one, as in a 180° reversal in a ferroelectric whose non-polar parent phase has a centre of inversion. Inversion changes each cell vector $\mathbf a$ into $-\mathbf a$, and the vectors $-\mathbf a$ span the same lattice. The polarization changes sign while the strain does not, so both end states have $\eta=0$. In a crystal such as KDP, whose parent phase has no centre of inversion, a shear strain reverses together with the polarization. The final cell then differs from the initial one, a case treated below.

The argument concerns the lowest barrier. A numerical path search that settles on a poor route gives an upper bound to that barrier. A free-cell search trapped in this way can return a higher number than a good fixed-cell search without contradicting the inequality. Both calculations must also use the same supercell and the same energy function.

## A model with two routes

The model has three coordinates. The polar coordinate $q$ is $-1$ in the initial state and $+1$ in the final state. A second atomic coordinate $r$ is zero in both. One axial strain $\eta$ describes the cell. The energy is

$$E=W(q,r)+\tfrac12K\,[\eta-e(r)]^2,$$

$$W=H(q^2+r^2-1)^2+r^2(w_0+w_1r),\qquad e(r)=r^2(e_0+e_1r).$$

The first term of $W$ is a hill of height $H$ at $q=r=0$, surrounded by a circular valley. The system can pass the hill with $r>0$, called route A, or with $r<0$, called route B. The function $e(r)$ is the strain that the cell prefers for given atomic positions. It vanishes in both wells, where $E=0$.

The parameters are $H=2.00$ eV, $w_0=0.36$ eV, $w_1=0.05$ eV, $e_0=0.020$ and $e_1=-0.015$. Thus $W$ at $q=0$ is 0.41 eV for $r=1$ and 0.31 eV for $r=-1$, and the preferred strains at these points are 0.5 % and 3.5 %. Route A hardly deforms the cell, while route B needs a longer one.

The elastic constant is $K=VC_0$, where $V$ is the cell volume and $C_0$ the axial stiffness with the atoms held. With $V=0.135\ \mathrm{nm^3}$ and $C_0=350$ GPa,

$$K=(0.135\times10^{-27}\ \mathrm{m^3})(350\times10^{9}\ \mathrm{Pa})=4.725\times10^{-17}\ \mathrm J=294.9\ \mathrm{eV}.$$

**Fixed cell.** Setting $\eta=0$ gives the surface

$$F(q,r)=W(q,r)+\tfrac12K e(r)^2.$$

**Free cell.** The elastic term is never negative, so the energy at any point of a path is at least $W(q,r)$. Conversely, any path in $q$ and $r$ can be followed with the cell adjusted to $\eta=e(r)$ at each point, and its energy is then equal to $W$. The lowest free-cell barrier is therefore the lowest barrier on the surface $W$. Since $W\le F$ at every point, the inequality can be read off directly.

## Finding the lowest barriers

Every path from $q=-1$ to $q=+1$ crosses the line $q=0$. The barrier is therefore at least the lowest energy on that line. To show that it is no higher, a path is needed whose highest point lies there.

Let $r_s$ be the position of the lowest point on the line. For the parameters used, $|r_s|<1$. Let $r$ go from 0 to $r_s$ while

$$q^2=1-\frac{r^2}{r_s^2}.$$

This path leads from a well to the line $q=0$. Along it,

$$q^2+r^2-1=-r^2\,\frac{1-r_s^2}{r_s^2},$$

so the hill term, which is the square of this expression times $H$, grows steadily with $|r|$. The term $r^2(w_0+w_1r)$ also grows with $|r|$: its derivative is $r(2w_0+3w_1r)$, and the bracket, $0.72+0.15\,r$ in eV, is positive for $|r|<1$.

For the fixed cell there is the additional term $\tfrac12Ke^2$. On route B it grows too. On route A the preferred strain passes a shallow maximum at $r=0.89$ and then falls slightly. Near the saddle this contributes a slope of about $-0.004$ eV per unit of $r$, against about $+0.8$ eV from the preceding term, so the total still grows. The energy thus rises all the way to $q=0$, and the mirror-image path descends to the other well. The lowest barrier is the lowest energy on the line $q=0$, on either surface.

For the free cell, the derivative of $W(0,r)$ must vanish:

$$4Hr(r^2-1)+r(2w_0+3w_1r)=0.$$

The solution $r=0$ is the top of the hill. Dividing by $r$ and inserting the numbers in eV gives

$$8r^2+0.15\,r-7.28=0,\qquad r=\frac{-0.15\pm\sqrt{0.15^2+4\cdot8\cdot7.28}}{16},$$

that is, $r=0.945$ on route A and $r=-0.963$ on route B. On route B, $r^2=0.928$, and the energy is

$$2.00\,(0.928-1)^2+0.928\,(0.36-0.05\times0.963)=0.0104+0.2894\approx0.300\ \mathrm{eV}.$$

The same calculation gives 0.387 eV on route A. For the fixed cell the term $\tfrac12Ke^2$ enters the equation for $r$, which is then solved numerically. The four saddle energies are:

| Route | Fixed cell (eV) | Free cell (eV) |
|---|---:|---:|
| A | 0.391 | 0.387 |
| B | 0.434 | 0.300 |

The lowest fixed-cell barrier is 0.391 eV, or 62.6 zJ, on route A. The lowest free-cell barrier is 0.300 eV, or 48.0 zJ, on route B. Relaxation has lowered the barrier by 0.091 eV and has also changed the preferred route. The fall equals neither the 0.004 eV gained on route A nor the 0.134 eV gained on route B.

The barriers were also found without locating saddles, by raising an energy level on a grid until the two wells became connected. This gave 0.3906 eV for the fixed cell and 0.2999 eV for the free cell, against 0.3906 and 0.2997 eV from the saddles. The free-cell grid did not contain the strain $\eta=0$, so the fixed-cell paths were not built into it.

## What the stress at the saddle says

A fixed-cell calculation already contains a sign that relaxation may help. At its saddle the cell is generally under stress,

$$\sigma=\frac1V\frac{\partial E}{\partial\eta}.$$

With this sign convention $\sigma$ is the external stress needed to hold the cell, positive for tension. In the model, the derivative at $\eta=0$ is $-Ke(r)$, so $\sigma=-C_0e(r)$. On route B the fixed saddle lies at $r=-0.918$, where $e=2.84$ %. Hence $\sigma=-9.95$ GPa: the cell wants to lengthen and must be held by compression.

To estimate how far the saddle falls, expand the energy around it. Let $x$ be a small change of $r$. The first derivative with respect to $r$ vanishes at the saddle. The energy is even in $q$, so there are no mixed terms containing $q$, and $q$ can stay at zero. To second order,

$$E\approx E_s+V\sigma\eta+\tfrac12E_{rr}x^2+E_{r\eta}x\eta+\tfrac12E_{\eta\eta}\eta^2,$$

where subscripts denote second derivatives at the saddle. For a given strain the atoms settle where the derivative with respect to $x$ is zero:

$$E_{rr}x+E_{r\eta}\eta=0,\qquad x=-\frac{E_{r\eta}}{E_{rr}}\eta.$$

Inserting this, the term in $x^2$ becomes $+\tfrac12E_{r\eta}^2\eta^2/E_{rr}$ and the mixed term becomes $-E_{r\eta}^2\eta^2/E_{rr}$. Their sum is $-\tfrac12E_{r\eta}^2\eta^2/E_{rr}$, so

$$E\approx E_s+V\sigma\eta+\tfrac12VC\eta^2,\qquad VC=E_{\eta\eta}-\frac{E_{r\eta}^2}{E_{rr}}.$$

Here $C$ is the stiffness with the atoms free to follow. If $C>0$, the lowest value is reached at $\eta=-\sigma/C$, where the energy has changed by $-V\sigma^2/C+V\sigma^2/(2C)$. The saddle therefore falls by

$$\Delta E\approx\frac{V\sigma^2}{2C}.$$

The sign of the stress does not matter, because the cell can yield in either direction.

On route B the following atoms reduce the stiffness from 350 to 312.5 GPa, and

$$\Delta E\approx\frac{(0.135\times10^{-27}\ \mathrm{m^3})(9.95\times10^9\ \mathrm{Pa})^2}{2(312.5\times10^9\ \mathrm{Pa})}=2.14\times10^{-20}\ \mathrm J=0.133\ \mathrm{eV}.$$

The actual fall is 0.134 eV. With the atoms held, the estimate would be 0.119 eV. The full estimate misses the actual fall by 0.28 % of that fall, and this relative error drops to 0.02 % when all preferred strains are halved, as it should for an expansion in small strain.

This estimate applies to one saddle. It does not by itself give the change of the lowest barrier, since another route may take over. In this model there is nevertheless a guaranteed gain. Let $r_s$ now be the position of the lowest fixed-cell saddle. The free-cell barrier cannot exceed $W(0,r_s)$, so

$$B_{\rm free}\le B_{\rm fixed}-\tfrac12Ke(r_s)^2.$$

For route A this guarantees 0.004 eV. If the preferred strain is zero everywhere, $W=F$ and the two barriers are equal. In a more general landscape, a path may have two equally high tops in succession. If one of them is unstressed, lowering the other leaves the barrier of that path unchanged. Stress at one top is then not enough for a strict decrease.

## Releasing a strained cell

Now let the fixed cell be that of a film stretched by $\eta_f=2.0$ %. The initial atoms still sit at $r=0$, but the initial energy is

$$\tfrac12K\eta_f^2=\tfrac12(294.9\ \mathrm{eV})(0.020)^2=0.059\ \mathrm{eV}.$$

Measured from this start, the energy along a path is

$$W+\tfrac12K(\eta_f-e)^2-\tfrac12K\eta_f^2=W+\tfrac12Ke\,(e-2\eta_f).$$

The last term is negative when $0<e<2\eta_f$. This holds on route B, where the preferred strain of about 3 % is less than 4 %. The stretched cell suits the saddle better than it suits the initial state.

The lowest barrier in the fixed film cell is 0.260 eV. Releasing the cell to zero stress gives 0.300 eV, so the barrier has risen by 0.040 eV. No energy along the way has been raised by the release. The top has fallen from $0.2595+0.0590=0.3185$ eV to 0.2997 eV, a drop of 0.019 eV, but the start has fallen by 0.059 eV. The theorem does not apply, because the two calculations subtract different initial energies.

The inequality returns if the cell is released while the stress that held it is kept. That stress is $\sigma_f=C_0\eta_f=7.0$ GPa. The surroundings now do work, and $E$ must be replaced by

$$E-V\sigma_f\eta=E-K\eta_f\eta.$$

In the fixed film cell the added term is constant and cancels from the barrier. In the free cell, setting the derivative with respect to $\eta$ to zero gives

$$K(\eta-e)-K\eta_f=0,\qquad\eta=\eta_f+e.$$

The strain-dependent part of the energy is then $\tfrac12K\eta_f^2-K\eta_f(\eta_f+e)$. At the start, where $e=0$, it is $-\tfrac12K\eta_f^2$. The energy measured from the start is therefore

$$W-K\eta_fe.$$

This is lower than the fixed-film expression by $\tfrac12Ke^2$ at every point. The barrier is now 0.103 eV (0.1036 eV on the coarse grid), below the 0.260 eV of the fixed film cell. The comparison is valid when both calculations refer to the same stress and the initial cell is relaxed under that stress.

## A final state with another cell

When the polarization turns by 90°, for example, the final state may prefer a different cell. The fixed-cell path then ends in a strained final state. It can be completed by letting atoms and cell run downhill. A downhill piece adds no higher point, so the inequality still holds, provided that the descent leads to the final state used in the free-cell calculation. If it leads elsewhere, the two calculations describe different transitions.

A double well with one atomic coordinate shows this:

$$E=(0.30\ \mathrm{eV})(1-q^2)^2+\tfrac12K\left[\eta-0.020\,\frac{1+q}{2}\right]^2.$$

The initial cell has $\eta=0$ and the relaxed final cell has $\eta=2.0$ %. With the cell free, the elastic term can be kept at zero, and the barrier is 0.300 eV. With the cell fixed at $\eta=0$, the barrier is 0.315 eV and the final state lies at 0.058 eV. A numerical descent from that state reached the relaxed final state at zero energy without rising at any step.

## Free cells and real films

The volume and stiffness are rough values for ferroelectric hafnia. The energies and preferred strains of the two routes are chosen, so 0.391 and 0.300 eV are not predictions for hafnia. The strain of about 3 % at the saddle of route B is large, and so is the tension of 7 GPa in the film example.

In a memory capacitor the cell is not free. A switching region is held by electrodes and by material that has not switched. Let these surroundings be at rest at $\eta=0$ and resist strain with an energy $\tfrac12K_s\eta^2$. For given atoms the cell then settles where

$$K(\eta-e)+K_s\eta=0,\qquad\eta=\frac{K}{K+K_s}\,e.$$

The misfit is $\eta-e=-K_se/(K+K_s)$, and the total elastic energy becomes

$$\frac12\,\frac{KK_s^2+K_sK^2}{(K+K_s)^2}\,e^2=\frac12\,\frac{KK_s}{K+K_s}\,e^2.$$

This grows steadily from zero for soft surroundings to $\tfrac12Ke^2$ for rigid ones. The model barrier therefore lies between 0.300 and 0.391 eV, and it approaches the upper value quickly. For $K_s=K$ it is 0.371 eV. Above $K_s\approx1.8K$ route A is again the lower one, and the fall is less than 0.002 eV. The same formula describes one cell switching among $N$ cells that share a uniform strain, with $K_s=(N-1)K$. For a local event in a large supercell, freeing the cell therefore gains almost nothing. If the surroundings instead hold the initial cell at 2 % strain, it can be lower, as the value of 0.260 eV shows. A zero-stress barrier is thus not automatically the barrier in a device. Real switching can also proceed by nucleation and wall motion. The general argument covers these in a sufficiently large supercell, but the numbers of this small model do not.

Other neglected effects can be sized roughly against the fall of 0.091 eV. A misfit of 1 % along each of the other two axes costs about 0.03 eV in the fixed cell if all elastic coupling between the three axes is neglected. On route B, where the misfit along the first axis is already about 3 %, this coupling matters: if its constant is 0.3 times the stiffness, the fixed-cell saddle moves by $-0.01$ or $+0.09$ eV, with the atoms held, depending on the common sign of the two added misfits (opposite signs give $+0.02$ eV). A cubic elastic term $\tfrac16VC_3\eta^3$ in the total strain, with an assumed $|C_3|=10\,C_0$, raises the free-cell saddle of route B by 0.013 eV if $C_3$ is positive and lowers it by 0.023 eV if $C_3$ is negative. Thermal expansion up to 300 K, with an assumed coefficient of $6\times10^{-6}$ per kelvin and treated as a constant thermal stress, lowers that saddle by about 0.02 eV. A field of 2 MV/cm acting on a polarization of 25 µC/cm² and favouring the final state lowers both barriers by about 0.04 eV, so it nearly cancels from the fall. Together the other effects could change the size of the fall substantially, and even the order of the routes in the fixed cell, where they differ by only 0.043 eV. The inequality itself survives any refinement of $E$ that is used in both calculations, with the initial state relaxed accordingly.

At 300 K the thermal energy is 0.0259 eV, so the fall changes the Boltzmann factor by

$$\exp\left(\frac{0.0908}{0.02585}\right)\approx34.$$

This is a ratio of switching rates if the prefactors are equal, which has not been shown. It refers to a fully free cell whose periodic copies all switch together; with surroundings of stiffness $K_s=K$ the factor is only about 2. Tunnelling is not expected to matter at this temperature: for four oxygen atoms moving 0.05 nm per unit of $q$, it would take over from thermal crossing only at roughly 20 to 35 K, depending on the saddle. The inequality orders energy barriers, and an ordering of rates needs the prefactors as well. Most of the values quoted here can be compared with the numerical output that follows.

## Numbers as computed

```
Cell volume: 0.135 nm^3
Axial stiffness, atoms held: 350 GPa
Volume times stiffness K: 294.9 eV
Central hill: 2.00 eV
Relaxed-cell energy at q=0, r=+1 / r=-1: 0.41 / 0.31 eV
Preferred strain at r=+1 / r=-1: 0.5 / 3.5 %
Route A, fixed cell: saddle r=0.9449, strain=0.000 %, energy=0.3906 eV
Route A, free cell: saddle r=0.9446, strain=0.520 %, energy=0.3866 eV
Route B, fixed cell: saddle r=-0.9176, strain=0.000 %, energy=0.4336 eV
Route B, free cell: saddle r=-0.9634, strain=3.197 %, energy=0.2997 eV
Lowest barrier by connectivity, fixed cell: 0.3906 eV
Lowest barrier by connectivity, free cell: 0.2999 eV
Lowest barrier from saddles, fixed: 0.3906 eV = 62.57 zJ
Lowest barrier from saddles, free: 0.2997 eV = 48.03 zJ
Fall of lowest barrier: 0.0908 eV
Route A: (1/V)dE/d(strain) at fixed saddle -1.82 GPa
Route A: stiffness with atoms following 350.0 GPa
Route A: estimated fall, atoms held 0.00399 eV, following 0.00399 eV
Route A: actual fall 0.00399 eV
Route B: (1/V)dE/d(strain) at fixed saddle -9.95 GPa
Route B: stiffness with atoms following 312.5 GPa
Route B: estimated fall, atoms held 0.11918 eV, following 0.13348 eV
Route B: actual fall 0.13385 eV
Route B estimate error, full / half preferred strain: 0.275 / 0.021 %
Film strain 2.0 %, holding stress 7.0 GPa
Film cell fixed: lowest barrier 0.2595 eV
Cell free under holding stress: barrier 0.1036 eV
Unequal cells: well height 0.30 eV, final strain 2.0 %
Unequal cells: fixed barrier 0.3151 eV, free barrier 0.3000 eV
Unequal cells: fixed-cell final energy 0.0582 eV, after descent 0.0000 eV
Thermal energy at 300 K: 0.02585 eV
Boltzmann factor ratio for the fall, equal prefactors: 33.5
Neglected: 1 % misfit on two other axes 0.029 eV
Neglected: cubic elasticity (coefficient 10 C) 0.016 eV
Neglected: thermal expansion over 300 K (6e-6 per K), strain 0.18 %, energy 0.017 eV
Neglected: field work at 2 MV/cm and 25 uC/cm2 0.042 eV
Neglected: tunnelling crossover 23 K (4 O atoms, 0.05 nm per unit q)
```
